# Office hours: where do the asymptotes of a binary collision cross?

**Lecturer:** When a binary-collision simulation replaces the curved paths of two colliding atoms by straight lines, the scattering angle fixes the directions of the outgoing lines but leaves their positions open. We want those positions. Here are the premises.

- The motion is classical, nonrelativistic and elastic. The projectile (mass $m_1$, energy $E$, speed $v_0$) and the target atom (mass $m_2$, initially at rest and free) interact with nothing else.
- Their potential $V(r)$ is positive and decreasing, and the force falls off at least as fast as $r^{-(2+\delta)}$ for some $\delta>0$.
- The impact parameter $p$ is positive.

The conventions are $\mu=m_2/m_1$, target initially at the origin, incoming direction $+x$, incoming asymptote at height $y=p$. The target plane is $x=0$. I write $\theta$ for the scattering angle in the centre-of-mass frame.

**Student:** Why the condition on the force? A potential that goes to zero should be enough.

**Lecturer:** An asymptote needs a definite position as well as a definite direction. Far away, $r$ grows in proportion to $|t|$, so the acceleration is bounded by a multiple of $|t|^{-(2+\delta)}$. Integrate once: the velocity differs from its final value by at most a multiple of $|t|^{-(1+\delta)}$. Integrate again: the position differs from a straight line by at most a multiple of $|t|^{-\delta}$, which vanishes. So the straight lines exist, before and after the collision.

## The relative motion

**Lecturer:** Let $\mathbf r=\mathbf r_1-\mathbf r_2$. It moves like one particle with the reduced mass $m_1m_2/(m_1+m_2)$ and initial speed $v_0$. Its kinetic energy at large distance is

$$E_c=\frac12\,\frac{m_1m_2}{m_1+m_2}\,v_0^2=\frac{\mu}{1+\mu}\,E .$$

Angular momentum conservation gives $r^2|\dot\varphi|=p\,v_0$ for the polar angle $\varphi$. Put this into energy conservation:

$$\dot r^2=v_0^2\,g(r)^2,\qquad g(r)=\sqrt{1-\frac{V(r)}{E_c}-\frac{p^2}{r^2}} .$$

The expression under the root increases with $r$, tends to 1 at infinity and is negative at small $r$. It therefore has one zero, $r_0$, the distance of closest approach. Its slope there is positive, so $1/g$ has an integrable inverse-square-root singularity at $r_0$.

**Student:** You will divide by $\sin\theta$ sooner or later. How do you know it isn't zero?

**Lecturer:** Look at the $y$ component. The relative particle comes in at height $p>0$ with no vertical velocity. The repulsive force has an upward component as long as $y>0$. So the vertical velocity only increases from zero, $y$ never returns to zero, and the final vertical velocity is positive. Hence $0<\theta<\pi$.

The position vector starts at polar angle $\pi$ and ends at $\theta$. The inward and outward halves of the path are mirror images, because $\dot r^2$ and $|\dot\varphi|$ depend on $r$ alone. Each half sweeps the same angle, and $|d\varphi/dr|=p/(r^2g)$, so

$$\theta=\pi-2p\int_{r_0}^{\infty}\frac{dr}{r^2\,g(r)} .$$

## The time integral

**Student:** That is the angle. Where does time come in? Lines in space don't carry clocks.

**Lecturer:** The target moves while the projectile is being deflected. How far it has moved depends on how long the encounter lasts, so the timing of the relative motion enters the geometry in the laboratory.

Set $t=0$ at closest approach. The time between $r_0$ and a large distance $R$ is

$$T(R)=\frac1{v_0}\int_{r_0}^{R}\frac{dr}{g(r)} .$$

**Student:** That diverges as $R\to\infty$.

**Lecturer:** So compare it with free flight. A particle on the straight line at height $p$ covers the length $\sqrt{R^2-p^2}$ between distance $R$ and the foot of the perpendicular from the origin. Define

$$\tau=\lim_{R\to\infty}\left[\sqrt{R^2-p^2}-v_0T(R)\right].$$

This is a length; the corresponding time is $\tau/v_0$. To get a convergent integral, use

$$\int_{r_0}^{R}\frac{dr}{\sqrt{1-p^2/r^2}}=\sqrt{R^2-p^2}-\sqrt{r_0^2-p^2},$$

which holds because the derivative of $\sqrt{r^2-p^2}$ is $r/\sqrt{r^2-p^2}$. Here $r_0>p$, since $V(r_0)>0$. Solve this for $\sqrt{R^2-p^2}$, insert it into the definition and let $R\to\infty$:

$$\boxed{\;\tau=\sqrt{r_0^2-p^2}-\int_{r_0}^{\infty}\left[\frac1{\sqrt{1-V/E_c-p^2/r^2}}-\frac1{\sqrt{1-p^2/r^2}}\right]dr\;}$$

At large $r$ the bracket approaches $V/(2E_c)$, which falls at least as fast as $r^{-(1+\delta)}$. The integral converges.

**Student:** Which sign does $\tau$ take on the incoming line, and which on the outgoing one?

**Lecturer:** Write the incoming asymptote as $x=v_0t+c$, $y=p$. At time $-T(R)$ the particle is at distance $R$, on the left, with its height tending to $p$. Its coordinate $x$ therefore approaches $-\sqrt{R^2-p^2}$. Then $c$ is the limit of $v_0T(R)-\sqrt{R^2-p^2}$, which is $-\tau$:

$$\mathbf r_{\rm in}=(v_0t-\tau)\,\mathbf e+p\,\mathbf n,\qquad \mathbf e=(1,0),\quad \mathbf n=(0,1).$$

By the mirror symmetry, the coordinate along the outgoing direction, measured from the foot of the perpendicular, is $s=v_0t+\tau$. Conservation of angular momentum keeps the perpendicular distance $p$ and its side:

$$\mathbf r_{\rm out}=s\,\mathbf e'+p\,\mathbf n',\qquad \mathbf e'=(\cos\theta,\sin\theta),\quad \mathbf n'=(-\sin\theta,\cos\theta).$$

## Back to the laboratory

**Lecturer:** With $\mathbf R_c$ the centre of mass, the two atoms sit at

$$\mathbf r_1=\mathbf R_c+\frac{\mu}{1+\mu}\,\mathbf r,\qquad \mathbf r_2=\mathbf R_c-\frac{1}{1+\mu}\,\mathbf r .$$

Before the collision $\mathbf r_2=0$, so $\mathbf R_c=\mathbf r_{\rm in}/(1+\mu)$ on the incoming asymptote. No external force acts, so the centre of mass keeps this straight, uniform motion throughout:

$$\mathbf R_c=\frac{(v_0t-\tau)\,\mathbf e+p\,\mathbf n}{1+\mu}=\frac{(s-2\tau)\,\mathbf e+p\,\mathbf n}{1+\mu}.$$

In the last form I replaced $v_0t$ by $s-\tau$.

**Student:** So the factor 2 comes from changing clocks: one $\tau$ from the way in, one from the way out.

**Lecturer:** Yes. Now extend the outgoing straight lines backwards and ask where each crosses its initial line: the projectile's line crosses $y=p$, the recoil's line crosses $y=0$. The heights on the outgoing asymptotes are

$$y_1=\frac{p+\mu\,y_{\rm out}}{1+\mu},\qquad y_2=\frac{p-y_{\rm out}}{1+\mu},$$

where $y_{\rm out}=s\sin\theta+p\cos\theta$ is the height of $\mathbf r_{\rm out}$. Both conditions, $y_1=p$ and $y_2=0$, say $y_{\rm out}=p$.

**Student:** One parameter value for both crossings? Are the atoms really there at the same moment?

**Lecturer:** The points on the extended lines share that value of $s$. The atoms themselves need not be on those lines then, since the lines describe them after the interaction has died away. From $y_{\rm out}=p$,

$$s=p\,\frac{1-\cos\theta}{\sin\theta}=p\tan\frac\theta2 .$$

The horizontal component of $\mathbf r_{\rm out}$ at this point follows from $\sin\theta=(1+\cos\theta)\tan(\theta/2)$:

$$x_{\rm out}=s\cos\theta-p\sin\theta=p\tan\frac\theta2\,\bigl[\cos\theta-(1+\cos\theta)\bigr]=-p\tan\frac\theta2 .$$

The projectile's crossing therefore has the horizontal coordinate

$$\frac{p\tan(\theta/2)-2\tau}{1+\mu}-\frac{\mu}{1+\mu}\,p\tan\frac\theta2=-\frac{2\tau+(\mu-1)\,p\tan(\theta/2)}{1+\mu}.$$

Call its distance before the target plane $x_1$, counted positive upstream:

$$\boxed{\;x_1=\frac{2\tau+(\mu-1)\,p\tan(\theta/2)}{1+\mu}\;}$$

For the recoil, the horizontal coordinate, counted positive downstream, is

$$x_2=\frac{p\tan(\theta/2)-2\tau}{1+\mu}+\frac{p\tan(\theta/2)}{1+\mu}=\frac{2\,[\,p\tan(\theta/2)-\tau\,]}{1+\mu}.$$

**Student:** I expected something that involves $x_1$.

**Lecturer:** It does. The horizontal separation of the two crossings, projectile minus recoil, is $x_{\rm out}$. That reads $-x_1-x_2=-p\tan(\theta/2)$, or

$$\boxed{\;x_2=p\tan\frac\theta2-x_1\;}$$

So the recoil asymptote starts from the point $(x_2,0)$, displaced from the target's original site along the incoming direction.

## Two checks

**Student:** Give me a case where I can see the answer without an integral.

**Lecturer:** Take hard spheres whose centres cannot come closer than $D$, with $p<D$. Now $r_0=D$ is set by contact. The radial equation holds outside with $V=0$, and the reflection keeps the mirror symmetry, so the steps above carry over. The bracket in $\tau$ vanishes, leaving $\tau=\sqrt{D^2-p^2}$. With $u=p/r$ the angle formula gives

$$\pi-\theta=2\int_0^{p/D}\frac{du}{\sqrt{1-u^2}}=2\arcsin\frac pD,$$

so $p=D\cos(\theta/2)$. Hence $\tau=D\sin(\theta/2)=p\tan(\theta/2)$, and the boxed results become $x_1=p\tan(\theta/2)$ and $x_2=0$. The recoil leaves from its original site, as it must: the target does not move before contact, and afterwards it moves in a straight line.

**Student:** Then why not use $\tau=p\tan(\theta/2)$ for every potential?

**Lecturer:** Try $V=K/r^2$ with $K>0$, which meets our premises. Then $r_0^2=p^2+K/E_c$ and $g=\sqrt{1-r_0^2/r^2}$. The travel length is $v_0T(R)=\sqrt{R^2-r_0^2}$, so

$$\tau=\lim_{R\to\infty}\left[\sqrt{R^2-p^2}-\sqrt{R^2-r_0^2}\right]=0 .$$

The angle satisfies $0<\theta<\pi$, so $p\tan(\theta/2)$ is positive and the hard-sphere replacement fails. Moreover $x_1=\frac{\mu-1}{\mu+1}\,p\tan(\theta/2)$. For a projectile heavier than the target this is negative, and the projectile asymptotes meet behind the target plane.

## A collision of Sb with Ge

**Student:** Now a number. Take antimony implanted into germanium.

**Lecturer:** The projectile is Sb at 2 keV, with mass 121.76 amu; the target atom is Ge, with mass 72.63 amu. As a model interaction take the screened Coulomb potential

$$V(r)=\frac{Z_1Z_2e^2}{4\pi\varepsilon_0\,r}\,e^{-r/a},$$

with $Z_1=$ 51, $Z_2=$ 32 and an assumed screening length $a$ of 0.2 Å. The assumed impact parameter is 0.6 Å. The potential is positive, decreasing and exponentially small at large $r$, so it meets the premises.

The mass ratio is $\mu=$ 0.597, and $E_c=$ 747 eV. The zero of $g$ lies at $r_0=$ 0.856 Å.

**Student:** Both integrands, for $\theta$ and for $\tau$, blow up at $r_0$, and both integrals run to infinity. What do you actually integrate?

**Lecturer:** Substitute $r=r_0/u$ with $u=1-w^2$, which maps the range to $0<w<1$. Let $q=p/r_0$, $b=r_0/a$ and $y=bw^2/u$. Since $V(r_0)/E_c=1-q^2$, we have

$$\frac{V}{E_c}=\nu,\qquad \nu=(1-q^2)\,u\,e^{-y}.$$

Then $g^2=1-\nu-q^2u^2$ contains a factor $w^2$. Writing $g^2=w^2G$ gives

$$G=q^2(2-w^2)+(1-q^2)\left[1+\frac{u\,(1-e^{-y})}{w^2}\right].$$

Because $dr/r^2=2w\,dw/r_0$, the factor $w$ cancels the singularity:

$$\theta=\pi-2q\int_0^1\frac{2\,dw}{\sqrt G}.$$

For $\tau$, let $h=\sqrt{1-q^2u^2}$. Since $h^2-g^2=\nu$,

$$\frac1g-\frac1h=\frac{\nu}{g\,h\,(g+h)} .$$

With $dr=2r_0w\,dw/u^2$ and $g=w\sqrt G$ this becomes

$$\tau=r_0\left[\sqrt{1-q^2}-\int_0^1\frac{2\,\nu\,dw}{u^2\sqrt G\,h\,(w\sqrt G+h)}\right].$$

Numerical integration of these two formulas, followed by the boxed results, gives:

| Quantity | Value |
|---|---|
| $\theta$ | 71.4° |
| $p\tan(\theta/2)$ | 0.431 Å |
| $\tau$ | 0.375 Å |
| $x_1$ | 0.360 Å |
| $x_2$ | 0.0711 Å |

**Student:** So in this model the projectile turns before the target plane, and the recoil starts slightly downstream of its site.

**Lecturer:** Their asymptotes do, since $x_1$ and $x_2$ are both positive. Had you used the hard-sphere value $\tau=p\tan(\theta/2)$ at the same angle, you would have placed the projectile's turning point too far upstream by $p\tan(\theta/2)-x_1=x_2$, which is 0.0711 Å, and the recoil's starting point too far upstream by the same length.